Stacking faults made by basal glide in 4H silicon carbide

**Problem**

A 4H silicon carbide crystal is a stack of tetrahedral layers. Each layer consists of vertically bonded Si–C pairs, all at one of three lateral positions A, B or C. A step A→B→C→A from one layer to the next is written +, and a step in the reverse sense is written −. Perfect 4H repeats the signs ++−−. A block of equal signs is called a run, so the run lengths of perfect 4H are 2,2,2,2 and so on.

A basal glide moves all the crystal above one plane rigidly, by a Shockley partial vector, which carries one lateral position into another. Bonds must be restored across the plane after the glide.

(a) Which run lengths result from one glide?

(b) Which run lengths result from two glides, one on each of two adjacent planes?

(c) Does the answer decide whether the fault in (b) forms in heavily nitrogen-doped material? Estimate the energies involved.

**A tempting solution**

A glide reverses one sign. Take the cell ++−− and reverse its first sign:

++−− → −+−−

Read cyclically, the new cell has a run of three minus signs and a run of one plus sign, so the answer to (a) is (3,1). Now reverse the second sign as well:

−+−− → −−−−

All signs are equal. Two adjacent glides therefore turn 4H into cubic 3C, and the answer to (b) is a run without end.

**Where it fails**

The first sentence is true, though it needs a proof. The error is to read the altered cell cyclically. Cyclic reading means that the cell repeats, and hence that the same sign has been reversed in every cell of the crystal. A stack of M cells would need M glides for the first step and 2M for the second. The problem allows one and two.

The first answer looks right, but it describes a different object. The repeated cell −+−− has a net lateral step of 1 − 3 = −2, which equals +1 modulo 3. The lateral position therefore recurs only after three cells, or twelve layers. This is a new polytype, not a fault in 4H. In the second step the error shows in the run length itself: the run must end where the untouched 4H crystal begins.

The remedy is to keep the neighbouring cells in view and to change only the planes that glide.

**What one glide does to the signs**

Number the layers upwards by i and let X_i = 0, 1, 2 stand for A, B, C. The sign of the plane between layers i and i+1 is

h_i = X_(i+1) − X_i (mod 3),

with h_i = +1 or −1. The value 0 would put two successive layers at the same lateral position.

Let a₁ and a₂ be the basal lattice vectors, of length a and 60° apart. One step from A to B is the vector

t = (a₁ + a₂)/3.

Its length b follows from a₁·a₂ = a²/2:

b² = (a² + a² + 2·a²/2)/9 = a²/3, so b = a/√3.

The vectors t, t − a₁ and t − a₂ differ by lattice vectors. All three therefore carry A to B, B to C and C to A. They have equal length and add to 3t − a₁ − a₂ = 0. Call them the partials of class s = +1. Their negatives have class s = −1.

A glide on plane i changes the positions as follows:

X_j → X_j + s for j > i,
X_j → X_j for j ≤ i.

For any other plane, both adjoining layers move or neither does, and the difference is unchanged. On plane i only the upper layer moves:

h_i → h_i + s (mod 3).

There are two cases.

If s = −h_i, the new value is 0. Let d be the layer spacing, and let each layer have its carbon atoms at the bottom and its silicon atoms 3d/4 higher. The carbon atoms of the next layer are at height d. With equal lateral positions they would lie directly above the silicon atoms at a distance of d/4, far shorter than a bond. This glide is excluded.

If s = h_i, the new value is 2h_i. Since 3h_i = 0 modulo 3,

2h_i = 2h_i − 3h_i = −h_i (mod 3).

The sign is reversed. Each carbon atom above the plane again has three silicon neighbours below it, at lateral distance b and vertical distance d/4. The vertical bonds are untouched, so every atom in the bulk keeps its four bonds, with unchanged lengths.

A glide plane could also cut the vertical bonds. A partial there leaves the nearest atoms across the plane at √(b² + 9d²/16), about 0.26 nm with the dimensions given below, against a bond of 0.19 nm. The bonds are not restored, and such planes are excluded. Thus a permitted partial glide reverses the sign of its own plane and no other. The letters of all higher layers do change, but their sequence of steps does not.

**Answer to (a)**

Write one run with its neighbours, and separate the runs by bars:

−− | ++ | −−

Reversing the first plus sign attaches it to the run on its left:

−−− | + | −−

Reversing the second attaches it to the run on its right:

−− | + | −−−

The run lengths 2,2,2 become 3,1,2 or 2,1,3. One neighbouring pair (2,2) has been replaced by (3,1), or by (1,3), which is the same pattern read in the opposite direction. Exchanging plus and minus throughout gives the result for the other two planes of the 4H cell. All four planes therefore give runs of three and one. Because SiC is polar along the stacking axis, reversing the direction also exchanges silicon and carbon, so (3,1) and (1,3) are two inequivalent structures with the same run lengths. Below, both are called the (3,1) fault.

A longer piece of the stack shows that the change is local:

before: ++−−++−−++−−
after: ++−−−+−−++−−

In letters, the same pieces are

before: ABCBABCBABCBA
after: ABCBACACBCACB

From the sixth letter onwards every letter has advanced by one step, while the signs above the glide plane remain those of 4H.

**Answer to (b)**

The first glide leaves the sign of the adjacent plane as it was. The condition s = h therefore applies to each plane with its original sign, and the order of the glides does not matter. There are two kinds of adjacent pair.

*Equal signs.* Both signs of one run are reversed:

−− | ++ | −− → −−− | + | −− → −−−−−−

The first glide makes the (3,1) fault. The second reverses the single plus sign that separated two runs of minus signs. The new run has length

3 + 1 + 2 = 6.

It ends at the next plus signs, which have not moved:

++−−−−−−++−−

A run of six next to an ordinary run of two is the (6,2) fault. The 2 in this name belongs to the unfaulted crystal.

*Opposite signs.* The two planes lie on either side of a boundary between runs:

++ | −− → + | − | + | −

Two runs of two become four runs of one. In the longer stack this reads

++−−+−+−++−−

and there is no run of six.

Among the four adjacent pairs in a 4H period, two have equal signs and two have opposite signs. Two glides on adjacent planes can therefore create a (6,2) fault, and they do so when the planes belong to the same run.

The two cases also differ in the displacement of the upper crystal. Planes of opposite sign need partials of opposite class, whose total is zero or a lattice vector. Planes of equal sign need partials of the same class. If the same vector is used twice, the total displacement is 2b. If two different vectors b₁ and b₂ are used, then b₁ + b₂ = −b₃, and its length is b. The stacking is (6,2) either way, so the signs alone do not determine the shear of the crystal.

**Dimensions of the faults**

Take a = 0.308 nm and c = 1.008 nm, rough values for 4H-SiC. Four layers make one period, so

d = 1.008 nm/4 = 0.252 nm,
b = 0.308 nm/√3 = 0.1778 nm.

The excluded glide would put atoms d/4 = 0.063 nm apart. The vertical bond is 3d/4 = 0.1890 nm, and the slanted bond is √(b² + d²/16) = 0.1887 nm. They differ by 0.18 percent, so the tetrahedra are nearly regular in this geometry. Relaxation of the atoms near the fault is left out.

A run of r signs has thickness rd. This is 0.756 nm for the run of three and 1.512 nm for the run of six. A layer between two equal signs has different letters below and above it, as in cubic stacking. A run of r signs thus contains r − 1 successive cubic layers: one in perfect 4H, two in the (3,1) fault and five in the (6,2) fault.

**Answer to (c): the cost of the fault**

The sign rules say which stackings can be reached. They contain no energy. Let the fault cost an energy γ per area, and take γ = 15 mJ/m² for both faults, a rough value. Equal cost is an assumption. If the signs interact as −J₁h_i h_(i+1) − J₂h_i h_(i+2), the (3,1) fault costs −4J₂ and the (6,2) fault costs −4J₁ − 8J₂ per surface cell, and these agree only when J₁ = −J₂. Here and below, digits beyond the second are kept only so that the arithmetic can be followed; the inputs do not justify them. If the upper crystal moves by u along a shear stress τ, the stress does work τu per area. Without any other driving force, a fault bounded by long straight partials can grow if

τu > γ, or τ > γ/u.

Since 1 mJ/m² divided by 1 nm is 1 MPa, one partial needs 15/0.1778 = 84.4 MPa. A (6,2) fault made by two equal partials moving together has u = 2b = 0.3556 nm and needs 42.2 MPa. With two unequal partials u = b, and the value is again 84.4 MPa. These stresses are resolved along the total displacement. The resistance of the lattice to dislocation motion would add to them. So would the line energy of the partials if the fault is a small loop, because the loop lengthens as it grows.

**Answer to (c): the energy returned by electrons**

Cubic SiC has a lower conduction band edge than 4H, so a cubic lamella can trap electrons. Suppose that the (6,2) lamella has a level at energy E below the Fermi energy of the surrounding n-type crystal. Treat it as a thin sheet holding n electrons per area. Let the donor density be N and the dielectric constant ε, and use Gaussian units.

The electrons come from a depleted region of width w on each side. Neutrality requires

n = 2Nw, so w = n/(2N).

At distance z from the sheet, the field is set by the charge of the donors farther out, between z and w. Its magnitude is

F(z) = 4πeN(w − z)/ε for 0 < z < w.

The field energy per area, counting both sides, is

2 ∫₀^w εF²/(8π) dz = (ε/4π)(4πeN/ε)² w³/3 = 4πe²N²w³/(3ε).

Inserting w³ = n³/(8N³) gives πe²n³/(6εN). The total energy change per area is then

U(n) = −En + πe²n³/(6εN).

Setting dU/dn = 0 gives

E = πe²n²/(2εN), so n = [2εNE/(πe²)]^(1/2).

The second derivative πe²n/(εN) is positive, so this is a minimum. There the field energy is n times one third of πe²n²/(2εN), which is En/3. The energy gained is

G = En − En/3 = 2En/3.

One third of the level energy is spent on separating the charges.

Take E = 0.50 eV, N = 3.0×10¹⁹ cm⁻³ and ε = 10, all rough values. The formula for n gives 2.575×10¹³ cm⁻². The depletion width is

w = 2.575×10¹³ cm⁻²/(6.0×10¹⁹ cm⁻³) = 4.29 nm,

and the gain is

G = (2/3)(0.50 eV)(2.575×10¹³ cm⁻²) = 13.75 mJ/m².

The net cost of the fault falls from 15 to 1.25 mJ/m². With these inputs and a sheet of zero thickness the electrons repay most of the fault energy, but not all of it; other values of E, N or γ within their uncertainty could reverse the sign.

At fixed E the gain grows as N^(1/2). It equals γ at the donor density

N* = N(γ/G)² = 3.0×10¹⁹ cm⁻³ × (15/13.75)² = 3.6×10¹⁹ cm⁻³.

Written in the original quantities, with n = 3γ/(2E) inserted in N = πe²n²/(2εE), this is

N* = 9πe²γ²/(8εE³).

The cube of E makes the threshold uncertain: a level shallower by 10 percent raises N* by a factor 1/0.9³ = 1.37.

**How far the estimate can be trusted**

The electrons also fill a band of states in the lamella. With g equivalent valleys and effective mass m*, the two-dimensional density of states, including spin, is

D = g m*/(πħ²).

At zero temperature the band is filled to an energy n/D above its bottom, and the cost per area is n²/(2D). For g = 3 and a rough mass of 0.40 electron masses, the filling energy is 0.051 eV and the cost is 1.06 mJ/m² at the density found above. Numerical minimization of U(n) + n²/(2D) lowers the density to 2.45×10¹³ cm⁻² and the gain to 12.75 mJ/m². The remaining cost is then 2.25 mJ/m².

The lamella is not infinitely thin. Its 1.512 nm amount to about 18 percent of the total depletion width 2w. The effect is larger than this ratio suggests, because the field is removed where it is strongest. Spreading the trapped charge uniformly over this thickness lowers the field energy by about one third and, at fixed E, raises the gain to 16.2 mJ/m², or 15.0 mJ/m² with band filling. This alone cancels the remaining cost. At a processing temperature of 1400 K, kT is 0.121 eV and the product nkT is 5.0 mJ/m². This is a scale for thermal effects, not a calculated correction, but it exceeds the remaining cost. Since kT is also larger than the filling energy of 0.051 eV, the trapped electrons are only partly degenerate at this temperature: the lowest states have occupation 1 − exp(−n/(DkT)), about 0.35. The zero-temperature filling cost no longer applies. The sign of the net energy is therefore not settled by this model.

Heavily nitrogen-doped 4H-SiC is known to develop double-layer faults of this kind during high-temperature processing. The donor density used here is high: conducting substrates more typically have several 10¹⁸ to about 10¹⁹ cm⁻³. At 1.0×10¹⁹ cm⁻³, with E held fixed, the gain would be 13.75/√3 = 7.9 mJ/m², about half of γ. In a real crystal E itself changes with doping and temperature, because it is measured from the Fermi energy. On heating, the Fermi energy of the n-type crystal falls relative to the conduction band, which makes E smaller. For three valleys of mass near 0.4 and fully ionized donors at 3.0×10¹⁹ cm⁻³, the fall between 300 K and 1400 K is about 0.24 eV, and E = 0.50 eV at 1400 K requires a level about 0.7 eV below the 4H band edge. The abrupt depletion edge is also blurred at 1400 K, where the Debye length is 1.5 nm. The mean donor spacing N^(−1/3) = 3.2 nm is comparable with w, so a smooth donor charge is itself a crude picture. The polarization charge at the boundaries between cubic and 4H stacking is left out. The estimate shows that electron trapping is comparable with the fault energy at heavy doping; it does not fix the doping at which faults appear.

The answer to (c) is therefore no. Geometry permits the (6,2) fault on two of the four adjacent pairs of planes, while its formation depends on the stress, the electrons and the motion of the partial dislocations.
